# Orbital moments from noncoplanar spins without spin-orbit coupling: verification in Python

```python
# Result under test: electrons hopping on a triangle WITHOUT spin-orbit coupling
# can acquire an orbital moment M when the local spin directions n1,n2,n3 are
# noncoplanar, chi = n1.(n2 x n3) != 0.
#   H = -t sum c+_i c_j - J sum n_i.sigma   (hartree atomic units, charge -1)
#   Berry phase of the loop = Omega/2, Omega = signed solid angle of the spins
#   strong J, one electron, n_i.n_j equal for all pairs :
#                            M = -(2/3) t_eff A sin(Omega/6)
#   weak J, two electrons  : M = 16 A J^3 chi / (243 t^2)
# A = triangle area, t_eff = t sqrt((1+n_i.n_j)/2), Bohr magneton = 1/2.
import numpy as np
from scipy.linalg import eigh
from scipy.spatial.transform import Rotation
from scipy.constants import physical_constants as pc
from pyscf import gto, dft

t, side = 0.05, 5.0
area = np.sqrt(3) / 4 * side**2
MU_B = 0.5
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def triangle(edge):
    ang = 2 * np.pi * np.arange(3) / 3
    return edge / np.sqrt(3) * np.array([np.cos(ang), np.sin(ang), 0 * ang]).T


sites = triangle(side)
X, Y = sites[:, 0], sites[:, 1]
cross = np.outer(X, Y) - np.outer(Y, X)      # x_i y_j - y_i x_j


def dot_sigma(n):
    return np.einsum('a,aij->ij', n, sigma)


def hamiltonian(spins, J, B=0.0, soc=0.0):
    H = np.zeros((6, 6), complex)
    for i in range(3):
        H[2*i:2*i+2, 2*i:2*i+2] = -J * dot_sigma(spins[i])
        j = (i + 1) % 3
        # Peierls phase of charge -1 moving from j to i in the symmetric gauge
        block = (-t * np.eye(2) + 1j * soc * sigma[2]) \
            * np.exp(0.5j * B * cross[i, j])
        H[2*i:2*i+2, 2*j:2*j+2] = block
        H[2*j:2*j+2, 2*i:2*i+2] = block.conj().T
    return H


def moment(spins, J, electrons=1, soc=0.0):
    """-(r x v)_z/2 with v = i[H,r], summed over the lowest states."""
    H = hamiltonian(spins, J, soc=soc)
    operator = -0.5j * H * np.kron(cross, np.ones((2, 2)))
    C = np.linalg.eigh(H)[1][:, :electrons]
    return np.trace(C.conj().T @ operator @ C).real


def chirality(s):
    return np.dot(s[0], np.cross(s[1], s[2]))


def berry_phase(s):
    dots = s[0] @ s[1] + s[1] @ s[2] + s[2] @ s[0]
    return np.arctan2(chirality(s), 1 + dots)


def umbrella(theta):
    ph = 2 * np.pi * np.arange(3) / 3
    return np.array([np.sin(theta) * np.cos(ph), np.sin(theta) * np.sin(ph),
                     np.cos(theta) + 0 * ph]).T


def strong_formula(s):
    t_eff = t * np.sqrt((1 + s[0] @ s[1]) / 2)
    return -2 / 3 * t_eff * area * np.sin(berry_phase(s) / 3)


rng = np.random.default_rng(4)


def random_spins():
    v = rng.normal(size=(3, 3))
    return v / np.linalg.norm(v, axis=1)[:, None]


# Berry phase from explicit spinors against solid angle from spherical excess
for _ in range(20):
    s = random_spins()
    u = [np.linalg.eigh(dot_sigma(n))[1][:, 1] for n in s]
    loop = np.vdot(u[0], u[1]) * np.vdot(u[1], u[2]) * np.vdot(u[2], u[0])
    excess = -np.pi
    for i in range(3):
        a, b, c = s[i], s[(i+1) % 3], s[(i+2) % 3]
        p, q = b - (a @ b) * a, c - (a @ c) * a
        excess += np.arccos(p @ q / np.linalg.norm(p) / np.linalg.norm(q))
    omega = np.sign(chirality(s)) * excess
    assert abs(np.angle(loop * np.exp(-0.5j * omega))) < 1e-6
    assert abs(np.angle(loop * np.exp(-1j * berry_phase(s)))) < 1e-6
    dots = s[0] @ s[1] + s[1] @ s[2] + s[2] @ s[0]
    assert abs(loop - (1 + dots + 1j * chirality(s)) / 4) < 1e-12

orth = np.eye(3)
turn = Rotation.from_rotvec([0.7, -0.4, 1.1]).as_matrix()

# operator moment = -dE/dB, and = ring current times area
J0, dB = 0.2, 1e-4
M0 = moment(orth, J0)
E_plus, E_minus = [np.linalg.eigvalsh(hamiltonian(orth, J0, B))[0]
                   for B in (dB, -dB)]
M_field = -(E_plus - E_minus) / (2 * dB)
assert abs(M0 - M_field) < 1e-8
H0 = hamiltonian(orth, J0)
c0 = np.linalg.eigh(H0)[1][:, 0]
rho = np.outer(c0, c0.conj())
currents = []
for i in range(3):
    j = (i + 1) % 3
    flow = 2 * np.trace(H0[2*j:2*j+2, 2*i:2*i+2]
                        @ rho[2*i:2*i+2, 2*j:2*j+2]).imag
    currents.append(-flow)
assert np.ptp(currents) < 1e-12
assert abs(currents[0] * area - M0) < 1e-12

# symmetry rules: global rotation, reversal, coplanar and collinear spins
assert abs(moment(orth @ turn.T, J0) - M0) < 1e-12
assert abs(moment(-orth, J0) + M0) < 1e-12
fan = np.radians([0, 50, 110])
coplanar = np.array([np.cos(fan), np.sin(fan), 0 * fan]).T @ turn.T
collinear = np.array([[0, 0, 1.0]] * 3) @ turn.T
M_coplanar, M_collinear = moment(coplanar, J0), moment(collinear, J0)
assert abs(M_coplanar) < 1e-12 and abs(M_collinear) < 1e-12

# strong exchange: approach to the limit as 1/J, and umbrella-angle scan
M_limit = strong_formula(orth)
dev = [moment(orth, J) - M_limit for J in (25.0, 50.0)]
assert abs(dev[0] / dev[1] - 2) < 0.02
J_big = 500.0
scan = []
for deg in (20, 40, 60, 80, 89):
    s = umbrella(np.radians(deg))
    exact, formula = moment(s, J_big), strong_formula(s)
    assert abs(exact / formula - 1) < 1e-3
    scan.append((deg, chirality(s), berry_phase(s), exact, formula))
flat = umbrella(np.pi / 2)
levels = np.linalg.eigvalsh(hamiltonian(flat, J0))
assert levels[1] - levels[0] < 1e-12 and levels[2] - levels[1] > 1e-3
M_mixture = moment(flat, J0, electrons=2) / 2
assert abs(M_mixture) < 1e-12

# weak exchange, closed shell of two electrons
J_weak = 0.001
for s in (orth, random_spins(), random_spins()):
    ratio = moment(s, J_weak, 2) * t**2 / (area * J_weak**3 * chirality(s))
    assert abs(ratio / (16 / 243) - 1) < 0.01
coefficient = moment(orth, J_weak, 2) * t**2 / (area * J_weak**3)

# contrast: spin-orbit hopping with collinear spins depends on spin direction
lam = 0.005
along_z, along_x = np.array([[0, 0, 1.0]] * 3), np.array([[1.0, 0, 0]] * 3)
M_soc_z = moment(along_z, J0, soc=lam)
M_soc_x = moment(along_x, J0, soc=lam)
assert abs(M_soc_z) > 1e-3 and abs(M_soc_x) < 1e-12

# Continuum check: one electron, three protons, Gaussian exchange fields
edge3, b_field, alpha = 3.0, 0.5, 1.0
p_atom = gto.M(atom='H 0 0 0', basis={'H': [[1, [1.0, 1.0]]]}, spin=1,
               verbose=0)
# <px|(r x grad)_z|py> = 1 fixes the sign convention of the integral
p_element = p_atom.intor('int1e_cg_irxp', comp=3)[2][0, 1]
assert abs(abs(p_element) - 1) < 1e-8


def continuum(basis):
    pos = triangle(edge3)
    mol = gto.M(atom=[('H', tuple(map(float, p))) for p in pos], unit='Bohr',
                basis=basis, charge=2, spin=1, verbose=0)
    grid = dft.gen_grid.Grids(mol)
    grid.build()
    ao = mol.eval_gto('GTOval', grid.coords)
    wells = []
    for p in pos:
        shape = np.exp(-alpha * np.sum((grid.coords - p)**2, axis=1))
        wells.append(ao.T @ (ao * (grid.weights * shape)[:, None]))
    h = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
    S = np.kron(np.eye(2), mol.intor('int1e_ovlp'))
    Lz = -1j * mol.intor('int1e_cg_irxp', comp=3)[2] / p_element
    Lz = np.kron(np.eye(2), Lz)

    def solve(spins):
        F = np.kron(np.eye(2), h).astype(complex)
        for n, w in zip(spins, wells):
            F -= b_field * np.kron(dot_sigma(n), (w + w.T) / 2)
        c = eigh(F, S)[1][:, 0]
        return -0.5 * np.vdot(c, Lz @ c).real
    return [solve(s) for s in (orth, -orth, orth @ turn.T, coplanar)]


small_basis, large_basis = continuum('cc-pvdz'), continuum('cc-pvtz')
for m in (small_basis, large_basis):
    assert m[0] < -1e-3
    assert abs(m[1] + m[0]) < 1e-8 and abs(m[2] - m[0]) < 1e-8
    assert abs(m[3]) < 1e-8

phase = berry_phase(orth)
tesla = pc['atomic unit of mag. flux density'][0]
ampere = pc['atomic unit of current'][0]
print(f"hopping t = {t} hartree, side = {side} bohr, area = {area:.4f} bohr^2")
print(f"spins x,y,z: chirality = {chirality(orth):.3f}, "
      f"solid angle = {2*phase:.5f} rad")
print(f"Berry phase = {phase:.5f} rad = {phase/(2*np.pi):.4f} flux quantum")
print(f"field giving the same phase = {phase/area:.5f} au "
      f"= {phase/area*tesla:.4e} T")
print(f"effective hopping = {t*np.sqrt(0.5 * (1 + orth[0] @ orth[1])):.6f} hartree")
print("One electron, spins x,y,z: J (hartree), M (mu_B)")
for J in (0.05, 0.1, 0.2, 1.0, 5.0, 25.0):
    print(f"  J = {J:6.2f}   M = {moment(orth, J)/MU_B:.6f}")
print(f"strong-exchange formula: M = {M_limit:.6f} au "
      f"= {M_limit/MU_B:.6f} mu_B")
print(f"J = {J0} hartree: M from operator = {M0/MU_B:.7f} mu_B")
print(f"J = {J0} hartree: M from -dE/dB  = {M_field/MU_B:.7f} mu_B")
print(f"J = {J0} hartree: ring current = {currents[0]:.6f} au "
      f"= {currents[0]*ampere*1e6:.3f} microampere")
print(f"reversed spins: M = {moment(-orth, J0)/MU_B:.6f} mu_B")
print(f"rotated spins:  M = {moment(orth @ turn.T, J0)/MU_B:.6f} mu_B")
print(f"largest |M|, coplanar fan (0,50,110 deg) and collinear = "
      f"{max(abs(M_coplanar), abs(M_collinear))/MU_B:.1e} mu_B")
print(f"Umbrella scan, one electron, J = {J_big} hartree:")
print("  angle(deg) chirality phase(rad) M(mu_B) formula(mu_B)")
for deg, chi, ph, exact, formula in scan:
    print(f"  {deg:3d} {chi:9.5f} {ph:9.5f} {exact/MU_B:10.6f} "
          f"{formula/MU_B:10.6f}")
print(f"coplanar 120 deg, J = {J0}: doublet splitting = "
      f"{levels[1]-levels[0]:.1e} hartree")
print(f"coplanar 120 deg: M of equal mixture = {M_mixture/MU_B:.1e} mu_B")
print(f"Two electrons, weak J: M t^2/(A J^3 chi) = {coefficient:.6f}, "
      f"16/243 = {16/243:.6f}")
for J in (0.001, 0.002, 0.004):
    print(f"  J = {J} hartree: M = {moment(orth, J, 2)/MU_B:.4e} mu_B, "
          f"formula {16*area*J**3/(243*t**2)/MU_B:.4e} mu_B")
print(f"Spin-orbit hopping {lam} hartree, collinear spins, J = {J0} hartree:")
print(f"  along z M = {M_soc_z/MU_B:.6f} mu_B, "
      f"along x M = {M_soc_x/MU_B:.1e} mu_B")
print(f"Three protons, side {edge3} bohr, exchange field {b_field} hartree, "
      f"exponent {alpha} bohr^-2")
for name, m in (('cc-pVDZ', small_basis), ('cc-pVTZ', large_basis)):
    print(f"  {name}: M(x,y,z) = {m[0]/MU_B:.6f}, reversed {m[1]/MU_B:.6f} mu_B")
    print(f"  {name}: rotated {m[2]/MU_B:.6f}, coplanar {m[3]/MU_B:.1e} mu_B")
print("OK")
```

Printed output:

```
hopping t = 0.05 hartree, side = 5.0 bohr, area = 10.8253 bohr^2
spins x,y,z: chirality = 1.000, solid angle = 1.57080 rad
Berry phase = 0.78540 rad = 0.1250 flux quantum
field giving the same phase = 0.07255 au = 1.7053e+04 T
effective hopping = 0.035355 hartree
One electron, spins x,y,z: J (hartree), M (mu_B)
  J =   0.05   M = -0.021659
  J =   0.10   M = -0.046327
  J =   0.20   M = -0.075256
  J =   1.00   M = -0.117437
  J =   5.00   M = -0.128993
  J =  25.00   M = -0.131455
strong-exchange formula: M = -0.066039 au = -0.132078 mu_B
J = 0.2 hartree: M from operator = -0.0752565 mu_B
J = 0.2 hartree: M from -dE/dB  = -0.0752565 mu_B
J = 0.2 hartree: ring current = -0.003476 au = -23.023 microampere
reversed spins: M = 0.075256 mu_B
rotated spins:  M = -0.075256 mu_B
largest |M|, coplanar fan (0,50,110 deg) and collinear = 4.6e-18 mu_B
Umbrella scan, one electron, J = 500.0 hartree:
  angle(deg) chirality phase(rad) M(mu_B) formula(mu_B)
   20   0.28559   0.08203  -0.018841  -0.018846
   40   0.82232   0.36675  -0.073092  -0.073111
   60   0.97428   1.00042  -0.156215  -0.156250
   80   0.43755   2.26511  -0.258189  -0.258235
   89   0.04533   3.05093  -0.306999  -0.307046
coplanar 120 deg, J = 0.2: doublet splitting = 1.7e-16 hartree
coplanar 120 deg: M of equal mixture = 1.2e-16 mu_B
Two electrons, weak J: M t^2/(A J^3 chi) = 0.065840, 16/243 = 0.065844
  J = 0.001 hartree: M = 5.7019e-07 mu_B, formula 5.7022e-07 mu_B
  J = 0.002 hartree: M = 4.5607e-06 mu_B, formula 4.5618e-06 mu_B
  J = 0.004 hartree: M = 3.6459e-05 mu_B, formula 3.6494e-05 mu_B
Spin-orbit hopping 0.005 hartree, collinear spins, J = 0.2 hartree:
  along z M = 0.072169 mu_B, along x M = 5.7e-17 mu_B
Three protons, side 3.0 bohr, exchange field 0.5 hartree, exponent 1.0 bohr^-2
  cc-pVDZ: M(x,y,z) = -0.024071, reversed 0.024071 mu_B
  cc-pVDZ: rotated -0.024071, coplanar 1.9e-17 mu_B
  cc-pVTZ: M(x,y,z) = -0.024875, reversed 0.024875 mu_B
  cc-pVTZ: rotated -0.024875, coplanar -3.8e-17 mu_B
OK
```
